# Persistent current on a ring and the flux quantum through benzene

**Question.** Electrons move on a closed ring threaded by a magnetic flux. How does the current they carry in their ground state depend on that flux? How strong a field would put one natural unit of flux through a benzene molecule, and how does the answer change with the size of the ring?

**Answer.**

## The ring and its Hamiltonian

Let $N$ electrons move on a thin circle of fixed radius $R$. The temperature is zero, $N$ is fixed, and the energy of a spin in the magnetic field is left out at first. The flux $\Phi$ is that of the applied field; the small flux made by the ring's own current is neglected.

Hartree atomic units are used, with $\hbar=m=e=1$, where $m$ is the electron mass. The vector potential follows the SI convention, so no speed of light appears in the Hamiltonian. Since $h=2\pi\hbar$, the flux $h/e$ equals $2\pi$ in these units. It is convenient to count flux by the number

$$\varphi=\frac{\Phi}{h/e}=\frac{\Phi}{2\pi}.$$

By Stokes' theorem, the line integral of the vector potential round the ring equals the enclosed flux. If the component $A_\theta$ along the ring is chosen uniform, then

$$2\pi R\,A_\theta=\Phi,\qquad A_\theta=\frac{\Phi}{2\pi R}=\frac{\varphi}{R}.$$

A particle of charge $q$ has kinetic momentum $p-qA$. For an electron $q=-1$, so this is $p+A$. On the circle $p=-(i/R)\,d/d\theta$, and the Hamiltonian of one free electron is

$$H=\frac12\left(p+A_\theta\right)^2=\frac{1}{2R^2}\left(-i\frac{d}{d\theta}+\varphi\right)^2 .$$

The constant energy of confinement to the thin ring has been dropped. The wavefunction must return to its value after one turn, which selects $\psi_n=e^{in\theta}/\sqrt{2\pi}$ with integer $n$. Acting on $\psi_n$, the bracket gives $n+\varphi$, hence

$$E_n=\frac{(n+\varphi)^2}{2R^2}.$$

The flux matters even if the magnetic field is confined to the hole and vanishes on the ring itself. A change of gauge can move $A_\theta$ about along the ring, but it cannot change the line integral, which is the enclosed flux.

## From energy to current

Positive current means conventional current running counterclockwise, seen from the side towards which the field points. The velocity in state $n$ is

$$v_n=\langle p+A_\theta\rangle=\frac{n+\varphi}{R}.$$

The electron is spread evenly over a length $2\pi R$, so the charge passing a point per unit time is $-1$ times $v_n/(2\pi R)$:

$$I_n=-\frac{n+\varphi}{2\pi R^2}.$$

The same quantity follows from the energy. Because $d\varphi/d\Phi=1/(2\pi)$,

$$\frac{dE_n}{d\Phi}=\frac{1}{2\pi}\,\frac{n+\varphi}{R^2}=-I_n .$$

This relation also holds for many interacting electrons. Write

$$H(\Phi)=\sum_{j=1}^{N}\frac12\left(p_j+\frac{\Phi}{2\pi R}\right)^2+V(\theta_1,\dots,\theta_N),$$

where $V$ contains any static potential along the ring and any repulsion that depends on positions. Then

$$\frac{\partial H}{\partial\Phi}=\frac{1}{2\pi R}\sum_j\left(p_j+\frac{\Phi}{2\pi R}\right)=\frac{1}{2\pi R}\sum_j v_j .$$

This is minus the charge current averaged round the ring. In a stationary state the charge density does not change in time, so the current is the same at every point and equals its average. For a normalized ground state $\Psi$ with energy $E$,

$$\frac{dE}{d\Phi}=\left\langle\Psi\left|\frac{\partial H}{\partial\Phi}\right|\Psi\right\rangle+E\,\frac{d}{d\Phi}\langle\Psi|\Psi\rangle .$$

The last term is zero because the norm stays equal to one. Therefore

$$I=-\frac{dE}{d\Phi},$$

wherever the ground state varies smoothly with flux. At a crossing of two levels the slope, and with it the current, can jump.

The current is called persistent because it belongs to the ground state. No voltage drives it, and there is no lower state into which it could decay at the given flux.

## Why the period is $h/e$

Consider the factor $U=\exp\left(i\sum_j\theta_j\right)$. It returns to its value when any electron goes once round the ring, so it turns an allowed wavefunction into an allowed one. It treats all electrons alike and thus preserves antisymmetry. Differentiating the exponential gives

$$p_jU=U\left(p_j+\frac1R\right),\qquad U^\dagger\left(p_j+\frac{\Phi}{2\pi R}\right)U=p_j+\frac{\Phi+2\pi}{2\pi R}.$$

The potential $V$ depends on positions and commutes with $U$. It follows that

$$U^\dagger H(\Phi)\,U=H(\Phi+2\pi).$$

Two Hamiltonians related in this way have the same energies. So $E(\Phi+h/e)=E(\Phi)$, and the current has the same period. Neither an uneven potential nor repulsion between the electrons alters this.

To remove half a quantum one would need $\exp\left(\tfrac i2\sum_j\theta_j\right)$. This factor changes sign when one electron completes a turn, so it is not allowed. The argument therefore gives no period of $h/2e$. Whether a particular ring happens to have a shorter period must be seen from its energy.

A second symmetry fixes the shape further. Complex conjugation changes $p_j$ into $-p_j$ and turns $H(\Phi)$ into $H(-\Phi)$, since $(-p_j+A)^2=(p_j-A)^2$. Hence $E(-\Phi)=E(\Phi)$ and the current is an odd function of flux.

## Six electrons: a sawtooth

The $\pi$ system of benzene has six electrons. In the free-electron ring each level holds two, with opposite spins. For $|\varphi|<1/2$ the levels $n=-1,0,1$ have $|n+\varphi|<3/2$, while all others have $|n+\varphi|>3/2$. The first three are therefore filled, and

$$E=2\sum_{n=-1}^{1}\frac{(n+\varphi)^2}{2R^2}
=\frac{(\varphi-1)^2+\varphi^2+(\varphi+1)^2}{R^2}
=\frac{2+3\varphi^2}{R^2}.$$

The terms linear in $\varphi$ cancel between $n=1$ and $n=-1$. Differentiation gives

$$I=-\frac{1}{2\pi}\frac{dE}{d\varphi}=-\frac{3\varphi}{\pi R^2},\qquad |\varphi|<\frac12 .$$

The minus sign means that the current makes a field opposed to the applied one: the ring is diamagnetic at small flux.

At $\varphi=1/2$ the levels $n=1$ and $n=-2$ meet, since $1+\tfrac12=\left|-2+\tfrac12\right|=\tfrac32$. Beyond this point the filled set is $n=-2,-1,0$. That is the old set shifted by one, so $\varphi$ is replaced by $\varphi-1$. The current jumps from $-3/(2\pi R^2)$ to $+3/(2\pi R^2)$ and then falls linearly again. For all flux,

$$I=-\frac{3}{\pi R^2}\left(\varphi-\text{nearest integer}\right).$$

The jumps lie one quantum apart, at half-integer $\varphi$, so $h/e$ is the smallest period here.

The jump requires that the electrons reach the new ground state. If they stayed in the old levels while the flux grew, their current would follow the old straight line and would not be periodic.

## What an uneven ring does to the jump

Suppose a weak static potential couples the plane waves $n=1$ and $n=-2$ with matrix element $W$. Put $\varphi=\tfrac12+\delta$ with small $\delta$. The two energies differ by

$$E_1-E_{-2}=\frac{(\tfrac32+\delta)^2-(\delta-\tfrac32)^2}{2R^2}=\frac{3\delta}{R^2}.$$

Diagonalizing the two-by-two problem gives a lower level that lies below the mean of the two by

$$\frac12\sqrt{\left(\frac{3\delta}{R^2}\right)^2+4|W|^2}.$$

The square root has no corner at $\delta=0$ if $W\neq0$. The energy is then smooth, and the current passes steeply but continuously through zero. The rounding extends over $|\delta|\approx 2|W|R^2/3$, where the two terms under the root are equal. This holds to leading order in a potential much weaker than the level spacing. The teeth are blunted, while the period stays $h/e$. The symmetry of the potential decides whether this happens. A six-fold potential, such as that of the carbon nuclei in regular benzene, changes $n$ only by multiples of six. It does not connect $n=1$ with $n=-2$, and for independent electrons the jump stays sharp.

## Four electrons: the opposite sign

For free electrons paired in the lowest levels, going from six electrons to four reverses the sign of the response at small flux. With four such electrons and $0<\varphi<1$, the two lowest levels are $n=0$ and $n=-1$, and

$$E=\frac{\varphi^2+(\varphi-1)^2}{R^2}=\frac{2\varphi^2-2\varphi+1}{R^2},\qquad
I=-\frac{4\varphi-2}{2\pi R^2}=\frac{1-2\varphi}{\pi R^2}.$$

Just above zero flux this current is positive and strengthens the applied field. The period is again $h/e$, but the jumps now sit at integer $\varphi$. At zero flux the levels that cross are $n=1$ and $n=-1$. In this model, six electrons thus give the diamagnetic ring current associated with aromaticity, and four give the paramagnetic one associated with antiaromaticity. A potential that couples $n=1$ with $n=-1$ rounds the four-electron jump as described above, and so weakens the response near zero flux.

The paramagnetic sign depends on the pairing. At zero flux $n=1$ and $n=-1$ have the same energy, and on a continuous ring with no static potential repulsion favours one electron in each, with parallel spins, because this keeps the two further apart. The sum of $n+\varphi$ over the four electrons is then $4\varphi$, and the current at small flux is diamagnetic. The paired state lies $2\varphi/R^2$ lower in kinetic energy, so with the spin energy left out it returns once this gain exceeds the saving in repulsion. In a uniform field the spin energy lowers the parallel-spin state by $g\varphi/R^2$, with $g\approx2$ the electron's g-factor; for $\varphi<1/2$ this cancels the gain, and the paired state of the free ring is then no longer favoured. A lattice can reverse the outcome: for four electrons on four sites with on-site repulsion, the pair can scatter between $n=1$ and $n=-1$, the ground state is a singlet, and the response at small flux stays paramagnetic.

## The field for one quantum

In a uniform field $B$ perpendicular to the ring, $\Phi=\pi R^2B$. One quantum is reached when $\pi R^2B_1=h/e$, that is

$$B_1=\frac{h}{e\,\pi R^2}=\frac{2}{R^2}\quad\text{(atomic units)}.$$

Neither the electron mass nor the number of electrons enters. The field is set by area alone.

A radius for benzene is needed. It was computed by restricted Hartree–Fock theory in the minimal STO-3G basis, by minimizing the energy with respect to the distances of the carbon and hydrogen atoms from the centre, with the regular hexagonal shape imposed. This leaves out electron correlation and molecular vibration, and so small a basis adds its own error. The carbon nuclei lie at $R=2.621$ bohr, or 1.387 Å.

The circle through them has area $\pi R^2=21.58$ bohr². Therefore

$$B_1=\frac{2\pi}{21.58}=0.291\ \text{a.u.}$$

One atomic unit of field is $2.3505\times10^5$ T, so

$$B_1\approx 6.8\times10^4\ \text{T},$$

or about $7\times10^4$ T.

The third digit has no physical weight, and the second is uncertain. With the C–H distance held at 1.08 Å, Hartree–Fock theory in the larger 6-31G(d) basis gives 1.386 Å, while second-order correlation (MP2) in that basis gives 1.398 Å, which lowers $B_1$ by 1.6% to $6.7\times10^4$ T. Since $B_1\propto R^{-2}$, a small relative error in the radius causes twice that relative error in the field, with opposite sign. The choice of area matters more. The hexagon with corners at the carbon nuclei consists of six equilateral triangles of side $R$, each of area $\sqrt3R^2/4$. Its area is $3\sqrt3R^2/2=17.84$ bohr², and the field for one quantum rises by the factor

$$\frac{\pi R^2}{3\sqrt3R^2/2}=\frac{2\pi}{3\sqrt3}\approx1.21,$$

to about $8.3\times10^4$ T. The order of magnitude is the same for both choices.

## How it scales

A ring ten times wider encloses a hundred times the area and needs a hundredth of the field. With $h/e=4.1357\times10^{-15}$ Wb, a ring of radius 10 nm needs

$$B_1=\frac{4.1357\times10^{-15}}{\pi\,(10^{-8})^2}\ \text{T}\approx13\ \text{T},$$

and one of radius 1 µm needs about 1.3 mT.

The current shrinks as well. For $N=4k+2$ free electrons the filled levels run from $-k$ to $k$. The sum of $n+\varphi$ over all electrons is $N\varphi$, so

$$I=-\frac{N\varphi}{2\pi R^2},\qquad |I|_{\max}=\frac{N}{4\pi R^2}.$$

At fixed $N$ the largest current falls as $R^{-2}$. If instead the number of electrons per length, $\lambda=N/(2\pi R)$, is fixed, the largest current is $\lambda/(2R)$ and falls as $R^{-1}$.

A wide ring also has closely spaced levels. At zero flux the gap between the highest filled and the lowest empty level is

$$\frac{(k+1)^2-k^2}{2R^2}=\frac{2k+1}{2R^2}=\frac{N}{4R^2}.$$

The zero-temperature result requires a thermal energy well below this gap, and closer to a crossing the condition is stricter still. The electrons must also keep their phase over a full turn, which becomes harder to secure as the path grows. A modest field for one quantum is therefore bought with a smaller current and a need for lower temperature.

## What a laboratory field does to benzene

For $N=6$ and the computed radius, the largest current of the free ring is $6/(4\pi R^2)=0.0695$ a.u. One atomic unit of current is 6.6236 mA, which makes this 0.46 mA. With the spin energy left out, it would be reached at half a quantum, far beyond a laboratory field.

Take $B=20$ T as an example. The flux fraction is

$$\varphi=\frac{B}{B_1}=\frac{20}{6.845\times10^4}=2.9\times10^{-4}.$$

The molecule sits at the very start of the first tooth. There $\varphi=BR^2/2$, and the current becomes

$$I=-\frac{6}{2\pi R^2}\,\frac{BR^2}{2}=-\frac{6B}{4\pi}.$$

The radius has cancelled. A larger ring catches more flux at a given field, but responds less to each unit of it. In SI units the expression is $I=-6e^2B/(4\pi m)$, which amounts to $-13.5$ nA/T. At 20 T the free-ring current is about $-270$ nA.

The magnetic moment does depend on size, because it is current times area:

$$\mu=I\,\pi R^2=-\frac{6BR^2}{4}.$$

At equal field, a wider six-electron ring carries the same current but has a larger moment. With the spin energy left out, this holds while the flux stays below half a quantum.

These values belong to free electrons on a circle. The $\pi$ electrons of benzene feel the six carbon nuclei, repel one another and spread above and below the molecular plane, and the other electrons carry induced currents too. The estimate gives the scale of the ring current and its sign, and does not replace a calculation of the molecule's magnetic response.

## Would benzene show a full period?

The field $B_1$ is a useful measure, but the ideal ring is a poor picture of benzene at that field, for two reasons.

The first is the size of magnetic orbits. A field $B$ has the natural length $\ell=\sqrt{\hbar/(eB)}$, or $B^{-1/2}$ in atomic units. At one quantum

$$\ell=\sqrt{\frac{R^2}{2}}=\frac{R}{\sqrt2}=1.85\ \text{bohr}.$$

This is smaller than the ring and comparable with the extent of the orbitals. A uniform field of this strength therefore also acts on the motion across the ring, which the thin-ring model leaves out. Moreover, the enclosed flux grows as the square of the distance from the centre, so a path 10% wider encloses 21% more flux. An electron cloud of finite width has no single value of the flux, and the exact period of the thin ring is lost.

The second reason is spin. An electron's spin energy in the field is $\pm gB/4$, with $g\approx2$, so the two spin directions are split by $gB/2\approx B$. At $B_1$ this is $2/R^2$, or 0.29 hartree (7.9 eV). At one quantum the orbital energies are the same as at zero flux, with a gap of $6/(4R^2)=3/(2R^2)$, or 0.22 hartree. Moving an electron across the gap and turning its spin into the favoured direction changes the energy by about

$$\frac{3}{2R^2}-\frac{2}{R^2}=-\frac{1}{2R^2}.$$

The move lowers the energy, and it can be made twice, once for each of the two highest filled levels. A third move would lift an electron from $|n+\varphi|=0$ to $3$ at a cost of $9/(2R^2)$, which the spin energy does not repay. The ground state of the six-electron ring at $B_1$ then has five spins one way and one the other. It is not the spin-paired state from which the sawtooth began, and the periodicity is broken.

Both the gap and the splitting scale as $R^{-2}$, so making a six-electron ring larger does not help, as long as the electrons have the free mass and $g\approx2$. In a semiconductor ring the ratio of splitting to gap is proportional to $g\,m^*/m$; with $m^*=0.067\,m$ and $|g|=0.44$, as in GaAs, six electrons lose their pairing only within about $0.005$ of $\varphi=1/2$ and keep it at the first quantum. More electrons help at the quantum itself. For $N=4k+2$ the gap is $N/(4R^2)$, which exceeds $2/R^2$ from $N=10$ on, and the spin-paired state then survives at the first quantum. It does not survive on the whole way there. For $0<\varphi<1$ the highest filled and lowest empty levels have $|n+\varphi|$ equal to $k+\varphi$ and $k+1-\varphi$, in one order or the other, so the gap is $N|1-2\varphi|/(4R^2)$. It closes at $\varphi=1/2$ for every $N$, while the spin splitting is $B=2\varphi/R^2$. Pairing is lost wherever the splitting is the larger: for $N=10$ between $\varphi=5/14\approx0.36$ and $5/6\approx0.83$, and for $N=6$ already from $\varphi=0.3$. More electrons narrow this window, and at higher flux the growing splitting widens it. A flux confined to the hole avoids both problems, because the electrons then meet no magnetic field.

The $h/e$ period is thus a property of orbital motion round a closed path. For benzene in a uniform field, $7\times10^4$ T marks the scale against which a laboratory field is small. A laboratory field stays far below the first jump, on the stretch where the six-electron free-ring current is exactly linear in the field.
